# Why lightly stressed n-GaAs has weaker piezoresistance than n-Si

Pull on a lightly doped n-type silicon bar with 10 MPa along [001] at 300 K, and in the model below, to first order in the stress, its resistivity along the pull falls by 0.82 %. The same treatment of n-type GaAs gives a fall of 0.011 % along the pull and 0.045 % across it. The larger GaAs change is eighteen times smaller than the silicon one.

In silicon, stress moves electrons between valleys that conduct differently in a given direction, and thermal energy sets the scale of that transfer. GaAs keeps nearly all its electrons in one valley at $\Gamma$. Stress can then act through the effective mass, for which the scale is the band gap. The pressure dependence of the mass is one part of this response. Uniaxial stress also contains shear, which makes the mass anisotropic by a comparable amount.

## Stress, strain and the coefficient

Let $X$ be a uniaxial stress along $z=[001]$, positive in tension. The piezoresistance coefficient is
$$\pi_i=\left.\frac{d\ln\rho_i}{dX}\right|_{X=0},$$
with $i=L$ for current along the stress and $i=T$ for current across it. Coefficients are quoted in $10^{-11}\,\mathrm{Pa}^{-1}$; one such unit means a resistivity change of 0.01 % at 10 MPa. The electron density is held fixed, and the crystals are bulk and nondegenerate.

In a cubic crystal the stress conditions are
$$c_{11}e_{zz}+2c_{12}e_{xx}=X,\qquad c_{12}e_{zz}+(c_{11}+c_{12})e_{xx}=0 .$$
Subtracting the second from the first, and adding twice the second to the first, gives
$$\varepsilon\equiv e_{zz}-e_{xx}=\frac{X}{c_{11}-c_{12}},\qquad \theta\equiv e_{zz}+2e_{xx}=\frac{X}{c_{11}+2c_{12}} .$$
The shear $\varepsilon$ drives silicon. Both $\varepsilon$ and the volume strain $\theta$ matter in GaAs.

## Silicon: electrons change valleys

Silicon has three pairs of valleys, along $x$, $y$ and $z$. Each has a heavy mass $m_l$ along its own axis and a light mass $m_t$ across it. Strain shifts pair $j$ by a common amount plus $\Xi_u e_{jj}$, so tension raises the $z$ pair above the others by $\Xi_u\varepsilon$. With $s=\Xi_u\varepsilon/kT$, Boltzmann statistics give
$$\frac{n_z}{n}=\frac{e^{-s}}{2+e^{-s}}\simeq\frac13-\frac{2s}{9},\qquad \frac{n_x}{n}=\frac{n_y}{n}\simeq\frac13+\frac s9 .$$

Assume one mean scattering time $\tau$, equal in all valleys and unaffected by stress. In atomic units the conductivity along $z$ is
$$\sigma_{zz}=\tau\left[\frac{n_z}{m_l}+\frac{n_x+n_y}{m_t}\right].$$
A fraction $2s/9$ of the electrons leaves the valleys that are heavy along $z$ for valleys that are light along $z$. Hence
$$\frac{\delta\sigma_{zz}}{\sigma_{zz}}=\frac{(2s/9)(1/m_t-1/m_l)}{(1/3)(1/m_l+2/m_t)}=\frac{2s}{3}\,\frac{K-1}{2K+1},\qquad K=\frac{m_l}{m_t}.$$
Since $\delta\ln\rho=-\delta\ln\sigma$,
$$\pi_L^{\rm Si}=-\frac23\,\frac{\Xi_u}{(c_{11}-c_{12})kT}\,\frac{K-1}{2K+1}.$$
For current along $x$, the $x$ pair gains $s/9$ while the $y$ and $z$ pairs together lose $s/9$. The conductivity change is half as large and opposite, so $\pi_T^{\rm Si}=-\pi_L^{\rm Si}/2$.

Take rough values $\Xi_u=9$ eV, $c_{11}-c_{12}=166-64=102$ GPa, $m_l=0.92$ and $m_t=0.19$. At 10 MPa the splitting is $8.8\times10^{-4}$ eV, or $s=0.0341$. With $K=4.84$ the mass factor is $3.84/10.68=0.360$, and
$$\frac{\delta\rho_L}{\rho}=-\frac23(0.0341)(0.360)=-0.0082 .$$
The coefficients are $\pi_L=-82$ and $\pi_T=+41$.

Two conditions are needed: the valleys must split, and their masses must be directional. If $K=1$ the formula gives zero. If stress and current both lie along [111], the three pairs stay level and the repopulation effect vanishes to first order.

Large stress shows the reach of the mechanism. Strong tension empties the $z$ pair, and the resistivity tends to $(2K+1)/(3K)=0.74$ of its starting value. Strong compression puts all electrons into the $z$ pair, and it tends to $(2K+1)/3=3.6$ times that value. These limits keep $\tau$ and the masses fixed.

## GaAs: how strain enters the mass

The $\Gamma$ electron is light because the operator $\mathbf k\cdot\mathbf p$ mixes its s-like state with the p-like valence states $|x\rangle,|y\rangle,|z\rangle$. Let $P$ be the size of the momentum matrix element and $E_P=2P^2$ in atomic units. For $\mathbf k$ along $z$, second-order perturbation theory gives the energy $k^2/2+k^2P^2\langle z|R|z\rangle$ above the band edge, where $R=(E_c-H_v)^{-1}$. Comparison with $k^2/2m_z$ yields
$$\frac1{m_z}=1+E_P\langle z|R|z\rangle .$$

Let $G$ be the gap and $D$ the spin-orbit splitting. Without strain, $R$ equals $g_1=1/G$ on the upper valence states ($j=3/2$) and $g_2=1/(G+D)$ on the split-off states ($j=1/2$). With a suitable phase for the partner state $|w\rangle$, built from $x$ and $y$ orbitals of opposite spin,
$$|\tfrac32\rangle=\sqrt{\tfrac23}\,|z\rangle+\sqrt{\tfrac13}\,|w\rangle,\qquad |\tfrac12\rangle=\sqrt{\tfrac13}\,|z\rangle-\sqrt{\tfrac23}\,|w\rangle .$$
Expanding $|z\rangle$ in these states and applying $R$ gives
$$R|z\rangle=\alpha|z\rangle+\beta|w\rangle,\qquad \alpha=\frac{2g_1+g_2}{3},\quad \beta=\frac{\sqrt2}{3}(g_1-g_2).$$
The unstrained mass therefore obeys $1/m=1+E_P(2g_1+g_2)/3$. For $G=1.42$ eV, $D=0.34$ eV and $m=0.067$, this fixes $E_P=21.1$ eV.

A small strain changes the resolvent by $\delta R=R(\delta H_v-\delta E_c)R$.

**Volume part.** The gap changes by $a\theta$, so $\delta H_v-\delta E_c=-a\theta$. Since $\langle z|R^2|z\rangle=(2g_1^2+g_2^2)/3$,
$$\delta\!\left(\frac1m\right)=-\frac{E_P}{3}(2g_1^2+g_2^2)\,a\theta .$$
Because $\delta\ln m=-m\,\delta(1/m)$, the isotropic mass change per unit stress is
$$h=\frac{mE_P}{3}(2g_1^2+g_2^2)\frac{a}{c_{11}+2c_{12}} .$$
With $a=-8.3$ eV, tension narrows the gap and lightens the electron.

**Shear part.** Shear shifts the $z$ orbital by $2b\varepsilon$ and the $x$ and $y$ orbitals by $-b\varepsilon$. Thus
$$\langle z|R\,\delta H_vR|z\rangle=b\varepsilon(2\alpha^2-\beta^2)=\frac{2b\varepsilon}{9}\left[(2g_1+g_2)^2-(g_1-g_2)^2\right].$$
The bracket is a difference of squares, equal to $(g_1+2g_2)(3g_1)$, so
$$\delta\!\left(\frac1{m_z}\right)=\frac23E_P\,b\varepsilon\,g_1(g_1+2g_2).$$
The corresponding mass change per unit stress is
$$\eta_L=-\frac23\,mE_P\,\frac{b\,g_1(g_1+2g_2)}{c_{11}-c_{12}} .$$
With $b=-2.0$ eV, tension moves the $z$ orbital down, away from the conduction band. The mixing weakens and the electron becomes heavier along the pull.

The three shear changes of $1/m_i$ add to zero. Their spin-averaged sum is $\frac12E_P\,\mathrm{Tr}(R^2\delta H_v)$, and $R^2$ is a constant plus a multiple of $\mathbf L\cdot\mathbf S$. The constant multiplies the zero trace of $\delta H_v$; the other term vanishes in the spin trace. The two transverse axes are equivalent, so $\eta_T=-\eta_L/2$.

For $c_{11}=119$ GPa and $c_{12}=54$ GPa, the results are
$$h=-2.27,\qquad \eta_L=+3.77,\qquad \eta_T=-1.88$$
in the same unit as $\pi$. These values hold $P$ fixed under strain. With that assumption, shear outweighs the volume effect along the pull, so the mass rises although the gap narrows; a strain dependence of $P$ could alter this balance. Hydrostatic pressure amounts to equal compression along three axes. The shear parts cancel and the mass rises at $-3h$, or 6.8 % per GPa.

## From mass to resistivity

Polar-optical phonons are taken as the scatterers, with squared coupling proportional to $1/q^2$ for momentum transfer $q$. The electron distribution is approximated by a displaced Maxwellian. For drift velocity $u_i$, its first-order change is $f_0u_ik_i/kT$. Balancing the applied force against momentum loss, and using detailed balance to combine each process with its reverse, gives
$$\rho_i\propto\frac1{n^2}\int d^3k\,d^3k'\,f_0(\mathbf k)\,W(\mathbf k,\mathbf k')\,(k_i-k_i')^2 ,$$
where $W$ is the scattering rate.

Set $k_i=\sqrt{m_i}\,\kappa_i$, which makes the energy isotropic in $\boldsymbol\kappa$. The two volume elements supply $m_xm_ym_z$, and the normalization of $f_0$ at fixed density supplies $(m_xm_ym_z)^{-1/2}$. With $\mathbf Q=\boldsymbol\kappa-\boldsymbol\kappa'$,
$$\rho_i\propto(m_xm_ym_z)^{1/2}\left\langle\frac{m_iQ_i^2}{\sum_jm_jQ_j^2}\right\rangle ,$$
where the directions of $\mathbf Q$ are isotropically distributed.

An equal fractional change of all masses cancels in the average. The prefactor gives $\delta\ln\rho=\frac32\,\delta\ln m$.

For a traceless change $m_j=m(1+\eta_j)$ the prefactor is constant to first order. With the unit vector $\mathbf n=\mathbf Q/Q$, the average becomes
$$\Big\langle n_i^2\Big(1+\eta_i-\sum_j\eta_jn_j^2\Big)\Big\rangle .$$
The angular averages are $\langle n_i^2\rangle=1/3$, $\langle n_i^4\rangle=1/5$, and $\langle n_i^2n_j^2\rangle=1/15$ for $i\ne j$. Since the other two $\eta_j$ add to $-\eta_i$, the sum contributes $\eta_i/5-\eta_i/15=2\eta_i/15$. Dividing by $1/3$ leaves $1+\eta_i-\frac25\eta_i$. Thus
$$\pi_i^{\rm GaAs}=\frac32h+\frac35\eta_i .$$
The factor is below one because a heavier direction has larger momentum transfers, which polar scattering disfavours. Its value $3/5$ belongs to the displaced Maxwellian; a full solution of the linearized Boltzmann equation for the same scattering, with a 0.036 eV phonon, gives about 0.68 at 300 K, 0.82 at 150 K and 0.64 at 400 K. At 300 K that would turn the two coefficients below into $-0.85$ and $-4.68$.

The coefficients follow:
$$\pi_L=\tfrac32(-2.27)+\tfrac35(3.77)=-3.40+2.26=-1.14,$$
$$\pi_T=\tfrac32(-2.27)+\tfrac35(-1.88)=-3.40-1.13=-4.53 .$$
As a test, masses from an eight-band Hamiltonian diagonalized at $\pm10$ MPa were put into a direct numerical integration of the momentum loss. It gave the same $-1.14$ and $-4.53$.

## Where the factor of eighteen comes from

Silicon's longitudinal resistivity changes by 9.3 per eV of valley splitting, in fractional terms. The isotropic GaAs part changes by 0.93 per eV of gap shift. This factor of ten reflects $kT=0.026$ eV against a gap of 1.42 eV, moderated by the numerical factors $\frac23(0.360)=0.24$ in silicon and $\frac12mE_P(2g_1^2+g_2^2)G=1.32$ in GaAs. The shifts differ too: at 10 MPa they are $8.8\times10^{-4}$ eV in silicon and $3.7\times10^{-4}$ eV in GaAs, a ratio of 2.4. The product, 24, is the ratio of 82 to 3.40. Shear raises the largest GaAs coefficient to 4.53, which brings the ratio down to 18.

Heating weakens the contrast. At 400 K the silicon coefficient drops to $-61$, while the GaAs formula has no explicit $kT$. With the GaAs gap and unstrained mass held at their 300 K values, the ratio falls to three quarters of its value, between 13 and 14.

Heavy doping also weakens the silicon response. The factor $1/kT$ is really $(\partial n/\partial\mu)/n$ for a valley, with $\mu$ the chemical potential. In a degenerate parabolic valley $n\propto E_F^{3/2}$, with $E_F$ measured from the valley bottom, and the factor becomes $3/(2E_F)$ if the scattering time does not depend on energy.

## How far real material moves the numbers

The parameters are rough typical values for silicon and GaAs. Measured $\pi_L$ in lightly doped n-Si is roughly $-100$, somewhat stronger than the model's $-82$. Several causes can contribute. Taking $\Xi_u=10.5$ eV alone gives $-95$, while a scattering time that is longer along the valley axis lowers the effective $K$ and weakens the coefficient. The scattering time also depends on stress, because splitting the valleys alters scattering between them. One representative calculation, with a 0.05 eV phonon and an assumed coupling strength, strengthens $\pi_L$ by 25 %. The coupling was not fitted, and the percentage depends strongly on it, so this shows only that the correction can be appreciable. Measured coefficients in n-GaAs are, roughly, a few units, as in the model.

For GaAs the omitted effects are small beside silicon but not beside $\pi_L$:

- Expansion dilutes the electrons, adding $+0.44$.
- If $E_P$ varies as volume to the power $-2/3$, it adds $+0.41$.
- Phonon softening adds about $+0.31$ with the displaced Maxwellian; a full Boltzmann solution doubles it to about $+0.6$.
- A polar coupling varying as the third power of volume, with either sign, adds $\pm1.32$.
- Shear also makes $P$ directional. The geometric scaling $P_i\to P(1-e_{ii})$, whose volume part is the second entry, would add a further $+1.1$ to $\pi_L$ and $-0.6$ to $\pi_T$. Strain-induced changes of the wave functions can be as large, so only the size of this term, not its sign, should be trusted.
- Raising $E_P$ to 29 eV, with remote bands restoring the mass, moves $\pi_T$ by $-1.69$.
- A direction-independent scattering time would give $\pi_L=+0.36$ and $\pi_T=-5.29$.

The first three entries alone cancel $\pi_L=-1.14$, so the model does not establish its sign. The conclusion about magnitude is sturdier. Adding the sizes of these corrections to $|\pi_T|$, with the larger softening value and smaller allowances for nonparabolicity and the L valleys, gives about 10.6. Silicon remains about 7 times stronger even if its $K$ is reduced to 4. This is a pessimistic estimate, not a strict bound.

The single-valley picture needs light stress. With the L valleys 0.29 eV above $\Gamma$, they hold about $3\times10^{-4}$ as many electrons. Hydrostatic pressure brings them closer, by about 0.053 eV per GPa for an assumed deformation potential of $-4$ eV for the $\Gamma$ edge relative to the L edges. Extrapolated linearly at fixed masses, the L population reaches 1 % of the $\Gamma$ population near 1.7 GPa. Transfer between valleys then becomes a growing part of the response in GaAs as well. Compression along [001] alone has a third of the volume strain and leaves the L valleys unsplit, so the same threshold lies near 5 GPa. The X valleys, left out of this estimate, start higher but approach $\Gamma$ faster and are split by [001] stress, so they can be populated before that.

## Consequences for resistors and sensors

For a bulk stress sensor near room temperature, lightly doped n-Si with stress and current along [001] uses the repopulation effect well. Turning both to [111] removes it to first order. Light doping gives the larger signal, at the price of a coefficient that depends on temperature, as $1/T$ in the basic model, and needs compensation.

For a bulk resistor that should ignore a uniaxial package stress, n-GaAs is the better of the two when stress and current lie along cube axes. Several stress components acting together can reverse the choice: equal stress on all three axes leaves silicon's valleys level but still changes the GaAs mass. A stress of 10 MPa along [001] alone changes the resistivity of n-GaAs by about 0.05 % at most in the basic model, or 0.1 % with the pessimistic allowance. At this level the sample's shape matters. Resistance along the pull contains the extra term $e_{zz}-2e_{xx}$, which contributes $+1.90$ and exceeds $|\pi_L|$. Across the pull the extra term is $-e_{zz}$, or $-1.17$. A measurement of resistance must be corrected for shape before a GaAs coefficient is quoted.

These rules do not carry over directly to thin channels, where confinement may already have split silicon's valleys. GaAs devices need a further check when stress lies off the cube axes. Stress along [110], for example, has an $e_{xy}$ component, which produces piezoelectric polarization along $z$; stress along [001] has no such shear component. The resulting charge can alter a depletion layer, and hence a channel's resistance, even when the bulk mobility hardly changes.

## Calculated quantities

```
Temperature 300 K, kT = 0.02585 eV, stress 10 MPa
Si c11, c12, c44 = (166.0, 64.0, 80.0) GPa; Xi_u = 9.0 eV
Si valley masses 0.92, 0.19 m_e; K = 4.842
GaAs c11, c12, c44 = (119.0, 54.0, 59.0) GPa; mass 0.067 m_e
GaAs gap 1.42 eV, spin-orbit 0.34 eV, E_P = 21.13 eV
GaAs a = -8.3 eV, b = -2.0 eV, LO phonon 0.036 eV
Si valley splitting at stress: 0.000882 eV
Si splitting / kT: 0.0341
GaAs volume strain at stress: 4.405e-05
GaAs e_zz - e_xx at stress: 1.538e-04
GaAs hydrostatic gap shift: -0.000366 eV
GaAs gap shift / gap: -2.575e-04
GaAs mass rise with pressure: 6.81 %/GPa
GaAs mass, isotropic part h: -2.269 1e-11/Pa
GaAs mass, shear part along stress: 3.765 1e-11/Pa
GaAs mass, shear part across: -1.883 1e-11/Pa
Polar factors by quadrature: 1.5000, 0.6002
Si pi_L, pi_T: -81.82, 40.91 1e-11/Pa
GaAs pi_L, pi_T: -1.14, -4.53 1e-11/Pa
GaAs isotropic part of pi: -3.40 1e-11/Pa
GaAs full numerical pi_L, pi_T: -1.14, -4.53 1e-11/Pa
Largest Si / largest GaAs coefficient: 18.1
Si resistivity change L, linear: -0.818 %
GaAs resistivity change L, T: -0.0114, -0.0453 %
Si response per eV of splitting: 9.27 /eV
GaAs response per eV of gap: 0.931 /eV
Si pi_L, spherical valleys: 0.0 1e-11/Pa
Si pi_L, stress and current [111]: 0.0 1e-11/Pa
Neglected effects:
Si change at full stress, not linear: -0.807 %
Si pi_L change, intervalley response: 24.9 %
Si pi_L with K = 4: -75.85 1e-11/Pa
Si pi_L at 400 K: -61.37 1e-11/Pa
GaAs donor dilution: 0.44 1e-11/Pa
GaAs E_P volume dependence: 0.41 1e-11/Pa
GaAs phonon softening (Grueneisen 1.2): 0.31 1e-11/Pa
GaAs polar coupling as volume^(+-3): +-1.32 1e-11/Pa
GaAs remote bands (E_P 29 eV), on pi_T: -1.69 1e-11/Pa
GaAs direction-free scattering time, pi_L, pi_T: 0.36, -5.29 1e-11/Pa
GaAs nonparabolic change of mass slope: -4.7 %
GaAs L valley: 0.29 eV up, mass 0.56 m_e, potential -4.0 eV
GaAs L/Gamma electron ratio: 3.25e-04
GaAs L-valley effect on pi: 0.022 1e-11/Pa
GaAs doping 1e+15 cm^-3, doping/N_c: 2.30e-03
GaAs shape term in resistance, L: 1.90 1e-11/Pa
GaAs pessimistic largest |pi|: 9.69 1e-11/Pa
Si/GaAs ratio, pessimistic: 7.8
```
